# The Square-Root-Permittivity Preconditioner for the Generalised Poisson Equation: a numerical check

```python
"""
Result under test: for A = -div(eps grad) and s = sqrt(eps),
    A phi = -s Lap(s phi) + (s Lap s) phi,
so P = -s Lap s preconditions A and the remainder is a multiplication.
Symbols: s root permittivity; phi potential energy of a unit charge (eV);
G inverse of -Lap without its constant mode; M r = G(r/s)/s;
W = (Lap s)/s; h grid spacing (nm); w interface width (nm).
Example: Gaussian unit charge in a silicon-like slab, periodic cell,
uniform neutralising background. Lengths in nm, energies in eV.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.fft import rfftn, irfftn
from scipy.integrate import quad
from scipy.special import erf

COULOMB = const.e / (4 * np.pi * const.epsilon_0) * 1e9   # eV nm
RYDBERG = const.value("Rydberg constant times hc in eV")
BOHR = const.value("Bohr radius") * 1e9                    # nm
EPS_SLAB, WIDTH, HALF = 12.0, 0.3, 1.0
L_XY, L_Z, SIGMA, Z_CHARGE = 3.2, 4.8, 0.2, 0.4
TOL = 1e-10


def root_profile(z, eps_slab, width, length):
    """Square root of a slab permittivity, interpolated in its logarithm."""
    inside = np.zeros_like(z)
    for shift in (-length, 0.0, length):
        inside += 0.5 * (erf((z + shift + HALF) / width)
                         - erf((z + shift - HALF) / width))
    return eps_slab ** (0.5 * inside)


def make_operator(s, h, arithmetic=False):
    """Flux-form -div(eps grad) with permittivities on cell faces."""
    faces = []
    for axis in range(s.ndim):
        nxt = np.roll(s, -1, axis)
        faces.append(0.5 * (s**2 + nxt**2) if arithmetic else s * nxt)

    def apply(u):
        out = np.zeros_like(u)
        for axis, face in enumerate(faces):
            flux = face * (np.roll(u, -1, axis) - u)
            out -= flux - np.roll(flux, 1, axis)
        return out / h**2
    return apply


def laplacian_symbol(shape, h):
    """Fourier eigenvalues of the grid -Lap, in real-FFT layout."""
    parts = [4 * np.sin(np.pi * np.arange(n) / n)**2 / h**2 for n in shape]
    parts[2] = parts[2][:shape[2] // 2 + 1]
    return (parts[0][:, None, None] + parts[1][None, :, None]
            + parts[2][None, None, :])


def make_inverse(shape, h):
    symbol = laplacian_symbol(shape, h)
    symbol[0, 0, 0] = 1.0
    inverse = 1.0 / symbol
    inverse[0, 0, 0] = 0.0
    return lambda r: irfftn(inverse * rfftn(r), s=shape)


def conjugate_gradient(apply, b, precondition, tol=TOL, reference=None):
    phi, r = np.zeros_like(b), b.copy()
    z = precondition(r)
    p, rz = z.copy(), np.sum(r * z)
    target, errors = tol * np.linalg.norm(b), []
    for iteration in range(1, 5001):
        ap = apply(p)
        alpha = rz / np.sum(p * ap)
        phi += alpha * p
        r -= alpha * ap
        if reference is not None:
            e = reference - phi
            errors.append(np.sqrt(max(np.sum(e * apply(e)), 0.0)))
        if np.linalg.norm(r) < target:
            true_residual = np.linalg.norm(b - apply(phi))
            assert true_residual < 20 * target + 1e-11 * np.linalg.norm(b)
            return phi, iteration, np.array(errors)
        z = precondition(r)
        rz, old = np.sum(r * z), rz
        p = z + (rz / old) * p
    raise AssertionError("conjugate gradients did not converge")


# Continuum identity for arbitrary functions of three variables
xyz = sp.symbols("x y z")
s_sym, f_sym = sp.Function("s")(*xyz), sp.Function("f")(*xyz)


def lap(expr):
    return sum(sp.diff(expr, v, 2) for v in xyz)


divergence = sum(sp.diff(s_sym**2 * sp.diff(f_sym, v), v) for v in xyz)
gap = -divergence + s_sym * lap(s_sym * f_sym) - s_sym * lap(s_sym) * f_sym
assert sp.expand(gap.doit()) == 0
g_sym = sp.log(s_sym)
w_gap = (lap(s_sym) / s_sym - lap(g_sym)
         - sum(sp.diff(g_sym, v)**2 for v in xyz))
assert sp.simplify(w_gap) == 0

# Dense matrices for a random, fully three-dimensional permittivity
rng = np.random.default_rng(4)
shape0, h0 = (6, 6, 6), 0.5
size0 = 216
s0 = rng.uniform(1.0, 2.0, shape0)
flat = s0.ravel()
symbol0 = laplacian_symbol(shape0, h0)
inverse0 = make_inverse(shape0, h0)
apply0 = make_operator(s0, h0)


def dense(function):
    cols = [function(row.reshape(shape0)).ravel() for row in np.eye(size0)]
    return np.array(cols).T


A0 = dense(apply0)
A0_arith = dense(make_operator(s0, h0, arithmetic=True))
P0 = dense(lambda u: s0 * irfftn(symbol0 * rfftn(s0 * u), s=shape0))
neighbours = sum(np.roll(s0, d, a) for a in range(3) for d in (-1, 1))
q0 = s0 * (neighbours - 6 * s0) / h0**2
identity_error = np.max(np.abs(A0 - P0 - np.diag(q0.ravel())))
rest = A0_arith - P0
arith_offdiag = np.max(np.abs(rest - np.diag(np.diag(rest))))
neighbour_jump = max(np.max((np.roll(s0, -1, a) - s0)**2) for a in range(3))
assert identity_error < 1e-10
assert abs(arith_offdiag - neighbour_jump / (2 * h0**2)) < 1e-10


def root_prec0(r):
    return inverse0(r / s0) / s0


ma_eigs = np.sort(np.linalg.eigvals(dense(root_prec0) @ A0).real)
assert abs(ma_eigs[0]) < 1e-9 and ma_eigs[1] > 1e-4
b0 = rng.normal(size=shape0)
b0 -= b0.mean()
z0 = root_prec0(b0)
shortcut = b0 - s0 * np.mean(b0 / s0) + q0 * z0
assert np.max(np.abs(apply0(z0) - shortcut)) < 1e-10
phi0 = conjugate_gradient(apply0, b0, root_prec0)[0]
direct0 = np.linalg.lstsq(A0, b0.ravel(), rcond=1e-11)[0]
difference0 = phi0.ravel() - direct0
assert np.ptp(difference0) < 1e-7 * np.ptp(direct0)
gauge0 = abs(np.sum(flat * phi0.ravel())) / np.sum(np.abs(flat * direct0))
assert gauge0 < 1e-10


# Three-dimensional slab solved on grids
def slab_problem(n, eps_slab=EPS_SLAB, width=WIDTH):
    h, nz = L_XY / n, 3 * n // 2
    x = (np.arange(n) - n // 2) * h
    z = (np.arange(nz) - nz // 2) * h
    s = np.ones((n, n, nz)) * root_profile(z, eps_slab, width, L_Z)
    r2 = (x[:, None, None]**2 + x[None, :, None]**2
          + (z - Z_CHARGE)[None, None, :]**2)
    density = np.exp(-r2 / (2 * SIGMA**2)) / (2 * np.pi * SIGMA**2)**1.5
    density -= density.mean()
    return s, h, z, density, 4 * np.pi * COULOMB * density


def solve_slab(n, kind, eps_slab=EPS_SLAB, width=WIDTH, **options):
    s, h, z, density, b = slab_problem(n, eps_slab, width)
    inverse = make_inverse(s.shape, h)
    choices = {"none": lambda r: r, "lap": inverse,
               "root": lambda r: inverse(r / s) / s}
    phi, count, errors = conjugate_gradient(
        make_operator(s, h), b, choices[kind], **options)
    energy = 0.5 * h**3 * np.sum(density * phi)
    return phi, count, errors, energy


grids = (24, 36, 48)
counts, energies = {}, {}
for n in grids:
    phi_fine, counts["root", n], _, energies[n] = solve_slab(n, "root")
    _, counts["lap", n], _, other_energy = solve_slab(n, "lap")
    assert abs(other_energy - energies[n]) < 1e-7
for n in grids[:2]:
    counts["none", n] = solve_slab(n, "none")[1]
assert counts["root", 48] <= 1.25 * counts["root", 24]
assert counts["none", 36] > 1.25 * counts["none", 24]
assert counts["root", 36] < counts["none", 36]


# Complete 3D spectra, one in-plane wavevector at a time
def slab_spectra(n):
    h, nz = L_XY / n, 3 * n // 2
    z = (np.arange(nz) - nz // 2) * h
    s = root_profile(z, EPS_SLAB, WIDTH, L_Z)
    op, plain = make_operator(s, h), make_operator(np.ones(nz), h)
    a_z = np.array([op(row) for row in np.eye(nz)])
    lap_z = np.array([plain(row) for row in np.eye(nz)])
    lam, modes = np.linalg.eigh(lap_z)
    a_modes = modes.T @ a_z @ modes
    eps_modes = modes.T @ (s[:, None]**2 * modes)
    root_modes = modes.T @ (a_z / np.outer(s, s)) @ modes
    line = 4 * np.sin(np.pi * np.arange(n) / n)**2 / h**2
    k2, weight = np.unique(np.round(line[:, None] + line, 7),
                           return_counts=True)
    root, laplace, free, weights = [], [], [], []
    for kk, wt in zip(k2, weight):
        first = 1 if kk < 1e-6 else 0
        cut = slice(first, None)
        scale = 1 / np.sqrt(lam[cut] + kk)
        both = np.outer(scale, scale)
        root.append(np.linalg.eigvalsh(
            both * (root_modes + kk * np.eye(nz))[cut, cut]))
        laplace.append(np.linalg.eigvalsh(
            both * (a_modes + kk * eps_modes)[cut, cut]))
        free.append(lam[cut] + kk)
        weights.append(np.full(nz - first, wt))
    w_pot = -plain(s) / s
    return [np.concatenate(v) for v in (root, laplace, free, weights)] + [w_pot]


DELTA = 0.2
outliers, middle, bounds, extremes, w_range = {}, {}, {}, {}, {}
for n in grids:
    root_e, lap_e, free_e, wt, w_pot = slab_spectra(n)
    above = wt[root_e > 1 + DELTA].sum()
    below = wt[root_e < 1 - DELTA].sum()
    bound_above = wt[free_e < w_pot.max() / DELTA].sum()
    bound_below = wt[free_e < -w_pot.min() / DELTA].sum()
    assert above <= bound_above and below <= bound_below
    assert root_e.min() > 0
    assert lap_e.min() > 1 - 1e-6 and lap_e.max() < EPS_SLAB + 1e-6
    outliers[n], bounds[n] = above + below, bound_above + bound_below
    middle[n] = wt[(lap_e > 1.5) & (lap_e < 10)].sum()
    extremes[n] = (root_e.min(), root_e.max(), lap_e.min(), lap_e.max())
    w_range[n] = (w_pot.min(), w_pot.max())
assert outliers[48] < 1.5 * outliers[24]
assert middle[48] > 4 * middle[24]

# Energy-norm error against the condition-number bound
reference = solve_slab(36, "lap", tol=1e-12)[0]
errors = solve_slab(36, "root", reference=reference)[2]
s36, h36, _, _, _ = slab_problem(36)
start = np.sqrt(np.sum(reference * make_operator(s36, h36)(reference)))
relative = errors / start
kappa = extremes[36][1] / extremes[36][0]
rate = (np.sqrt(kappa) - 1) / (np.sqrt(kappa) + 1)
steps = np.arange(1, len(relative) + 1)
assert np.all(relative <= 2 * rate**steps + 1e-9)
bound_steps = int(np.ceil(np.log(2 / TOL) / -np.log(rate)))
mean_factor = relative[-1] ** (1 / len(relative))

# Influence of interface width and permittivity contrast
width_counts = {w: [solve_slab(36, kind, width=w)[1]
                    for kind in ("root", "lap")] for w in (0.15, 0.3, 0.45)}
contrast_counts = {c: [solve_slab(36, kind, eps_slab=c)[1]
                       for kind in ("root", "lap")] for c in (4.0, 80.0)}
assert width_counts[0.15][0] > width_counts[0.45][0]
assert contrast_counts[80.0][1] > contrast_counts[4.0][1]


# Independent energy: Fourier collocation in z, analytic in-plane Gaussian
def collocation_energy(eps_slab=EPS_SLAB, width=WIDTH, lxy=L_XY, lz=L_Z):
    nz = 2 * int(round(lz / 0.128)) + 1
    z = (np.arange(nz) - nz // 2) * lz / nz
    eps = root_profile(z, eps_slab, width, lz)**2
    kz = 2 * np.pi * np.fft.fftfreq(nz, lz / nz)
    derivative = np.fft.ifft(1j * kz[:, None] * np.fft.fft(np.eye(nz), axis=0),
                             axis=0).real
    a_z = derivative.T @ (eps[:, None] * derivative)
    line = np.exp(-(z - Z_CHARGE)**2 / (2 * SIGMA**2))
    line /= np.sqrt(2 * np.pi) * SIGMA
    top = int(np.ceil(26 * lxy / (2 * np.pi)))
    index = np.arange(-top, top + 1)
    norms, weight = np.unique(index[:, None]**2 + index**2, return_counts=True)
    total = 0.0
    for norm, wt in zip(norms, weight):
        k2 = norm * (2 * np.pi / lxy)**2
        if k2 * SIGMA**2 > 40:
            continue
        source = line * np.exp(-k2 * SIGMA**2 / 2)
        matrix = a_z + k2 * np.diag(eps)
        if norm == 0:
            source = source - source.mean()
            matrix = matrix + np.ones((nz, nz)) / nz
        phi = np.linalg.solve(matrix, 4 * np.pi * COULOMB * source)
        total += wt * 0.5 * np.sum(source * phi) * (lz / nz) / lxy**2
    return total


energy_ref = collocation_energy()
grid_error = {n: energies[n] - energy_ref for n in grids}
order = np.log2(abs(grid_error[24] / grid_error[48]))
extrapolated = (4 * energies[48] - energies[24]) / 3
assert 1.5 < order < 2.5
assert abs(extrapolated - energy_ref) < 2e-3

# Sizes of neglected effects
changes = {
    "cell height 4.8 to 9.6 nm": collocation_energy(lz=9.6),
    "cell side 3.2 to 6.4 nm": collocation_energy(lxy=6.4),
    "slab permittivity 12 to 10": collocation_energy(eps_slab=10.0),
    "interface width 0.3 to 0.2 nm": collocation_energy(width=0.2)}
valence_density = 32 / 0.543**3                            # nm^-3, rough Si
k_fermi = (3 * np.pi**2 * valence_density)**(1 / 3)
k_tf2 = 4 * k_fermi / (np.pi * BOHR)


def screened_integrand(k):
    eps_k = 1 + 1 / (1 / (EPS_SLAB - 1) + k**2 / k_tf2)
    return np.exp(-(k * SIGMA)**2) / eps_k


self_local = COULOMB / (2 * SIGMA * np.sqrt(np.pi) * EPS_SLAB)
self_nonlocal = COULOMB / np.pi * quad(screened_integrand, 0, 50)[0]
s48, h48, z48, _, _ = slab_problem(48)
field = np.sqrt(sum(((np.roll(phi_fine, -1, a) - np.roll(phi_fine, 1, a))
                     / (2 * h48))**2 for a in range(3)))    # V/nm
peak_field = field[:, :, np.abs(z48) < HALF].max()
debye = np.sqrt(EPS_SLAB * const.epsilon_0 * const.k * 300
                / (const.e**2 * 1e22)) * 1e9

print(f"slab permittivity {EPS_SLAB:.1f}, thickness {2*HALF:.1f} nm")
print(f"interface width {WIDTH:.2f} nm, Gaussian sigma {SIGMA:.2f} nm")
print(f"cell {L_XY:.1f} x {L_XY:.1f} x {L_Z:.1f} nm, charge z {Z_CHARGE:.1f} nm")
print(f"relative residual target {TOL:.0e}")
print(f"dense grid identity, largest error {identity_error:.1e} nm^-2")
print(f"arithmetic faces, largest off-diagonal {arith_offdiag:.3f} nm^-2")
print(f"dense MA: lowest |eigenvalue| {abs(ma_eigs[0]):.1e}, next {ma_eigs[1]:.4f}")
print(f"gauge sum of s*phi, relative {gauge0:.1e}")
for n in grids:
    print(f"grid {n}x{n}x{3*n//2}, h {L_XY/n:.4f} nm: iterations root "
          f"{counts['root', n]}, Laplacian {counts['lap', n]}, "
          f"none {counts.get(('none', n), 'not run')}")
for n in grids:
    print(f"n={n}: root eigenvalues off 1 by >{DELTA}: {outliers[n]} "
          f"(bound {bounds[n]}) of {n*n*(3*n//2)-1}")
    print(f"n={n}: Laplacian eigenvalues between 1.5 and 10: {middle[n]}")
lo, hi, lap_lo, lap_hi = extremes[36]
print(f"n=36 W range {w_range[36][0]:.2f} to {w_range[36][1]:.2f} nm^-2")
print(f"n=36 root spectrum {lo:.4f} to {hi:.4f}, condition {kappa:.2f}")
print(f"n=36 Laplacian spectrum {lap_lo:.4f} to {lap_hi:.4f}, "
      f"condition {lap_hi/lap_lo:.2f}")
print(f"n=36 CG bound: factor {rate:.4f} per step, {bound_steps} steps to {TOL:.0e}")
print(f"n=36 measured mean energy-norm factor {mean_factor:.4f} per step")
for m in (1, 5, 10, 15, 20):
    if m <= len(relative):
        print(f"n=36 relative energy-norm error after {m} steps {relative[m-1]:.2e}")
for w, (a, b) in width_counts.items():
    print(f"n=36 width {w:.2f} nm: iterations root {a}, Laplacian {b}")
for c, (a, b) in contrast_counts.items():
    print(f"n=36 slab permittivity {c:.0f}: iterations root {a}, Laplacian {b}")
for n in grids:
    print(f"cell energy n={n}: {energies[n]:.6f} eV")
print(f"cell energy, grid extrapolated {extrapolated:.6f} eV")
print(f"cell energy, collocation {energy_ref:.6f} eV = {energy_ref/RYDBERG:.6f} Ry")
print(f"observed grid order {order:.3f}")
for label, value in changes.items():
    print(f"energy change, {label}: {value-energy_ref:+.4f} eV")
print(f"bulk Gaussian self-energy, local screening {self_local:.4f} eV")
print(f"same, model wavevector-dependent screening {self_nonlocal:.4f} eV")
print(f"peak field in slab {10*peak_field:.2f} MV/cm")
print(f"potential drop over 0.235 nm at that field {0.235*peak_field:.3f} V")
print(f"Debye length at 1e16 cm^-3 and 300 K {debye:.1f} nm")
print("verified")
```

Output:

```
slab permittivity 12.0, thickness 2.0 nm
interface width 0.30 nm, Gaussian sigma 0.20 nm
cell 3.2 x 3.2 x 4.8 nm, charge z 0.4 nm
relative residual target 1e-10
dense grid identity, largest error 6.4e-14 nm^-2
arithmetic faces, largest off-diagonal 1.874 nm^-2
dense MA: lowest |eigenvalue| 8.2e-17, next 0.5796
gauge sum of s*phi, relative 4.5e-17
grid 24x24x36, h 0.1333 nm: iterations root 15, Laplacian 35, none 373
grid 36x36x54, h 0.0889 nm: iterations root 15, Laplacian 39, none 566
grid 48x48x72, h 0.0667 nm: iterations root 15, Laplacian 40, none not run
n=24: root eigenvalues off 1 by >0.2: 52 (bound 344) of 20735
n=24: Laplacian eigenvalues between 1.5 and 10: 4649
n=36: root eigenvalues off 1 by >0.2: 52 (bound 392) of 69983
n=36: Laplacian eigenvalues between 1.5 and 10: 15553
n=48: root eigenvalues off 1 by >0.2: 52 (bound 376) of 165887
n=48: Laplacian eigenvalues between 1.5 and 10: 36864
n=36 W range -4.89 to 9.21 nm^-2
n=36 root spectrum 0.6559 to 2.5614, condition 3.91
n=36 Laplacian spectrum 1.0000 to 11.9999, condition 12.00
n=36 CG bound: factor 0.3280 per step, 22 steps to 1e-10
n=36 measured mean energy-norm factor 0.2092 per step
n=36 relative energy-norm error after 1 steps 2.21e-01
n=36 relative energy-norm error after 5 steps 1.33e-03
n=36 relative energy-norm error after 10 steps 5.26e-07
n=36 relative energy-norm error after 15 steps 6.42e-11
n=36 width 0.15 nm: iterations root 21, Laplacian 35
n=36 width 0.30 nm: iterations root 15, Laplacian 39
n=36 width 0.45 nm: iterations root 12, Laplacian 40
n=36 slab permittivity 4: iterations root 12, Laplacian 22
n=36 slab permittivity 80: iterations root 21, Laplacian 86
cell energy n=24: 0.198614 eV
cell energy n=36: 0.197665 eV
cell energy n=48: 0.197341 eV
cell energy, grid extrapolated 0.196917 eV
cell energy, collocation 0.196932 eV = 0.014474 Ry
observed grid order 2.038
energy change, cell height 4.8 to 9.6 nm: +0.2679 eV
energy change, cell side 3.2 to 6.4 nm: -0.0053 eV
energy change, slab permittivity 12 to 10: +0.0279 eV
energy change, interface width 0.3 to 0.2 nm: -0.0011 eV
bulk Gaussian self-energy, local screening 0.1693 eV
same, model wavevector-dependent screening 0.2148 eV
peak field in slab 6.91 MV/cm
potential drop over 0.235 nm at that field 0.162 V
Debye length at 1e16 cm^-3 and 300 K 41.4 nm
verified
```
